\section*{Margin comments on the infinite conductivity of the perfect harmonic crystal}

\paragraph{1. What is being claimed.}
A periodic crystal of $N$ atoms and volume $V$ has one atom per primitive cell and purely harmonic forces. Let $\omega$ be a mode frequency, $v_x$ the $x$ component of its group velocity and $c$ its heat capacity. The running Green--Kubo integral of the diagonal heat current is then
\begin{equation}
\kappa_D(t)=\frac{t}{V}\sum_{\mathbf q s}c_{\mathbf q s}\,v_{x,\mathbf q s}^2 .
\label{claim}
\end{equation}
It grows without bound if at least one mode has $v_x\neq0$. The comments below supply the current, its conservation, its fluctuation and the role of the terms that the word ``diagonal'' leaves out.

\paragraph{2. Premises and conventions.}
Atom $j$ has equilibrium position $\mathbf R_j$, displacement $\mathbf u_j$, momentum $\mathbf p_j$ and mass $m$. The Hamiltonian is
\begin{equation}
H=\sum_j\frac{\mathbf p_j^2}{2m}+\frac12\sum_{jl}\mathbf u_j^{T}\Phi_{jl}\mathbf u_l ,
\label{ham}
\end{equation}
where $\Phi_{jl}=\Phi(\mathbf R_j-\mathbf R_l)$ is a symmetric matrix with $\Phi(\mathbf R)=\Phi(-\mathbf R)$. For coupled atoms, $\mathbf R_{jl}=\mathbf R_j-\mathbf R_l$ means the shortest vector between them under the periodic boundary conditions, and it is taken to be unique. The centre of mass is at rest, and every mode with $\mathbf q\neq0$ has $\omega>0$. Sums over $\mathbf q$ count $\mathbf q$ and $-\mathbf q$ separately. The current $\mathbf J$ is the total current, that is, the current density integrated over $V$. Since the atoms do not migrate, heat current and energy current are the same here.

\paragraph{3. Where the current comes from.}
Assign to atom $j$ the energy
\begin{equation}
h_j=\frac{\mathbf p_j^2}{2m}+\frac12\sum_l\mathbf u_j^{T}\Phi_{jl}\mathbf u_l ,\qquad \sum_j h_j=H .
\end{equation}
The equations of motion are $\dot{\mathbf u}_j=\mathbf p_j/m$ and $\dot{\mathbf p}_j=-\sum_l\Phi_{jl}\mathbf u_l$. In $\dot h_j$ the terms with $l=j$ cancel, and the rest is
\begin{equation}
\dot h_j=\sum_{l\neq j}w_{l\to j},\qquad
w_{l\to j}=\frac{1}{2m}\left(\mathbf u_j^{T}\Phi_{jl}\mathbf p_l-\mathbf p_j^{T}\Phi_{jl}\mathbf u_l\right).
\end{equation}
Exchanging $j$ and $l$ reverses the sign of $w$, so $w_{l\to j}$ is the power passed from $l$ to $j$. It travels the distance $\mathbf R_{jl}$. Counting each pair once gives
\begin{equation}
\mathbf J=\frac12\sum_{jl}\mathbf R_{jl}\,w_{l\to j}
=\frac{1}{2m}\sum_{jl}\mathbf R_{jl}\,\mathbf u_j^{T}\Phi_{jl}\mathbf p_l .
\label{jreal}
\end{equation}
The second form follows by renaming $j\leftrightarrow l$ in the second half of $w$, where $\mathbf R_{jl}$ changes sign. No ordering problem arises, because $\mathbf u_j$ and $\mathbf p_l$ commute for $j\neq l$.

\paragraph{4. The current in normal modes.}
Define the dynamical matrix
\begin{equation}
D(\mathbf q)=\frac1m\sum_{\mathbf R}\Phi(\mathbf R)\,e^{-\mathrm i\mathbf q\cdot\mathbf R},\qquad
D\,\mathbf e_s=\omega_s^2\,\mathbf e_s .
\end{equation}
Because $\Phi(\mathbf R)=\Phi(-\mathbf R)$, $D$ is real, symmetric and even in $\mathbf q$. The unit vectors $\mathbf e_s$ can therefore be chosen real and equal at $\mathbf q$ and $-\mathbf q$. Write
\begin{equation}
\mathbf u_j=\frac{1}{\sqrt{Nm}}\sum_{\mathbf q s}\mathbf e_sQ_{\mathbf q s}e^{\mathrm i\mathbf q\cdot\mathbf R_j},\qquad
\frac{\mathbf p_j}{m}=\frac{1}{\sqrt{Nm}}\sum_{\mathbf q s}\mathbf e_sP_{\mathbf q s}e^{\mathrm i\mathbf q\cdot\mathbf R_j},
\end{equation}
with $Q_{-\mathbf q s}=Q_{\mathbf q s}^\dagger$. Insert this in \eqref{jreal}, using the Hermitian conjugate form for $\mathbf u_j$. The sum over atoms at fixed $\mathbf R_{jl}=\mathbf R$ forces equal wave vectors. Since $\frac1m\sum_{\mathbf R}\mathbf R\,\Phi(\mathbf R)e^{-\mathrm i\mathbf q\cdot\mathbf R}=\mathrm i\,\partial D/\partial\mathbf q$,
\begin{equation}
J_x=\frac{\mathrm i}{2}\sum_{\mathbf q}\sum_{ss'}
\left(\mathbf e_s^{T}\frac{\partial D}{\partial q_x}\mathbf e_{s'}\right)Q_{\mathbf q s}^\dagger P_{\mathbf q s'} .
\label{jmodes}
\end{equation}
At $\mathbf q=0$ the derivative of the even function $D$ vanishes, so uniform translation does not enter.

\paragraph{5. Degenerate branches need a choice.}
Where several branches share one frequency, the $\mathbf e_s$ are fixed up to a rotation among themselves. Choose them so that $\partial D/\partial q_x$ is diagonal within that set. A real symmetric matrix allows this, and the same choice serves at $-\mathbf q$. Then
\begin{equation}
\mathbf e_s^{T}\frac{\partial D}{\partial q_x}\mathbf e_{s}=2\omega_s v_{x,s},
\label{vel}
\end{equation}
which is the derivative of $\omega_s^2$ by first-order perturbation theory, and terms with $s\neq s'$ survive in \eqref{jmodes} only if $\omega_s\neq\omega_{s'}$. Comment 11 contains a case in which this choice matters.

\paragraph{6. Why the diagonal part contains only occupation numbers.}
Use the ladder operators
\begin{equation}
Q_{\mathbf q s}=\sqrt{\frac{\hbar}{2\omega_s}}\,(a_{\mathbf q s}+a_{-\mathbf q s}^\dagger),\qquad
P_{\mathbf q s}=-\mathrm i\sqrt{\frac{\hbar\omega_s}{2}}\,(a_{\mathbf q s}-a_{-\mathbf q s}^\dagger).
\end{equation}
The terms $s=s'$ of \eqref{jmodes} become, with the branch index suppressed on the operators,
\begin{equation}
J_D=\frac12\sum_{\mathbf q s}\hbar\omega_s v_{x,s}
\left(a_{\mathbf q}^\dagger a_{\mathbf q}-a_{-\mathbf q}a_{-\mathbf q}^\dagger
+a_{-\mathbf q}a_{\mathbf q}-a_{\mathbf q}^\dagger a_{-\mathbf q}^\dagger\right).
\end{equation}
The factor $\omega_sv_{x,s}$ is odd in $\mathbf q$. The last two products are even, so they cancel between $\mathbf q$ and $-\mathbf q$. In the second product rename $\mathbf q\to-\mathbf q$; it turns into $+(n_{\mathbf q}+1)$ with $n=a^\dagger a$. The constant sums to zero, again by oddness. What remains is
\begin{equation}
J_D=\sum_{\mathbf q s}\hbar\omega_{\mathbf q s}\,v_{x,\mathbf q s}\,n_{\mathbf q s}.
\label{jd}
\end{equation}

\paragraph{7. Conservation.}
In the same operators $H=\sum\hbar\omega_{\mathbf q s}(n_{\mathbf q s}+\tfrac12)$. All occupation numbers commute with one another, hence
\begin{equation}
[H,J_D]=0,\qquad J_D(t)=J_D(0).
\end{equation}
The correlation function of $J_D$ is therefore a constant in time, and it remains to find its value.

\paragraph{8. The fluctuation of the current.}
In the canonical ensemble at temperature $T$ the modes are independent, with mean occupation $\bar n=1/(e^{x}-1)$ and $x=\hbar\omega/k_BT$. Since $\bar n$ is even in $\mathbf q$ and $\omega v_x$ is odd, $\langle J_D\rangle=0$. Independence removes all cross terms from the variance, so
\begin{equation}
\langle J_D^2\rangle=\sum_{\mathbf q s}(\hbar\omega v_x)^2\left(\langle n^2\rangle-\bar n^2\right)
=\sum_{\mathbf q s}(\hbar\omega v_x)^2\,\bar n(\bar n+1).
\label{var}
\end{equation}
The second step uses the geometric distribution of $n$, for which the variance equals $-d\bar n/dx=\bar n(\bar n+1)$. The heat capacity of the same mode is
\begin{equation}
c=\hbar\omega\frac{d\bar n}{dT}=\frac{(\hbar\omega)^2}{k_BT^2}\,\bar n(\bar n+1)
=k_B\left(\frac{x/2}{\sinh(x/2)}\right)^2 .
\label{cap}
\end{equation}
Comparing the two expressions,
\begin{equation}
\langle J_D^2\rangle=k_BT^2\sum_{\mathbf q s}c_{\mathbf q s}\,v_{x,\mathbf q s}^2 .
\label{jj}
\end{equation}

\paragraph{9. Which correlation function enters Green--Kubo.}
For a total current the running form of the Green--Kubo relation is
\begin{equation}
\kappa(t)=\frac{1}{Vk_BT^2}\int_0^t\langle J_x;J_x(t')\rangle\,dt',
\label{gk}
\end{equation}
and the conductivity is its limit for $t\to\infty$, if that exists. The semicolon denotes the canonical (Kubo) correlation
\begin{equation}
\langle A;B\rangle=k_BT\int_0^{1/k_BT}\langle e^{\beta' H}Ae^{-\beta' H}B\rangle\,d\beta' .
\end{equation}
Because $J_D$ commutes with $H$, the two exponentials cancel and $\langle J_D;J_D(t')\rangle=\langle J_D^2\rangle$. Insert \eqref{jj} in \eqref{gk}. The factors $k_BT^2$ cancel, the time integral gives $t$, and \eqref{claim} follows.

\paragraph{10. Can the omitted terms restore a finite value?}
Let $J_O=J_x-J_D$ collect the terms $s\neq s'$ of \eqref{jmodes}. Each is a product of ladder operators of two different modes and changes the energy by $\hbar(\pm\omega_s\pm\omega_{s'})$. By comment 5 these changes are nonzero. In a finite crystal there are finitely many of them, so
\begin{equation}
J_O(t)=\sum_{\Omega\neq0}J_\Omega\,e^{-\mathrm i\Omega t}.
\end{equation}
Each $J_\Omega$ alters occupation numbers, while $J_D$ leaves them unchanged. The cross correlations of $J_D$ and $J_O$ therefore vanish. The remaining contribution obeys
\begin{equation}
\left|\int_0^t\langle J_O;J_O(t')\rangle\,dt'\right|
\le\sum_{\Omega\neq0}\frac{2\,|\langle J_O;J_\Omega\rangle|}{|\Omega|},
\end{equation}
a bound independent of $t$. The full current thus gives $\kappa(t)=\kappa_D(t)+{}$a bounded function, and $\kappa(t)/t$ tends to the slope in \eqref{claim}. With any $v_x\neq0$ the conductivity of the harmonic crystal is infinite.

\paragraph{11. An aluminium lattice with nearest-neighbour springs.}
Take an fcc lattice with cubic parameter $a$, whose nearest neighbours are joined by unstretched springs of constant $k$. With $\theta_\alpha=aq_\alpha/2$, the sum over the 12 neighbours gives $D=(2k/m)M$, where
\begin{equation}
M_{xx}=2-\cos\theta_x(\cos\theta_y+\cos\theta_z),\qquad M_{xy}=\sin\theta_x\sin\theta_y ,
\end{equation}
and the other elements follow by permuting the axes. Let $\lambda$ be an eigenvalue of $M$ and $g=\partial\lambda/\partial\theta_x$, with the choice of comment 5. Then
\begin{equation}
\omega^2=\frac{2k}{m}\lambda,\qquad v_x^2=\frac{a^2k}{8m}\,\frac{g^2}{\lambda}.
\label{vg}
\end{equation}

The crystal is an assumed periodic cube of edge $2a$, with 32 atoms and $V=8a^3$. Each $\theta_\alpha$ is then a multiple of $\pi/2$. Points that differ by a reciprocal-lattice vector, such as $(\pi,\pi,\pi)$ or $(2\pi,0,0)$ in $\theta$, are the same. The distinct points fall into six classes:

\begin{center}
\begin{tabular}{lccc}
representative $\theta$ & points & eigenvalues $\lambda$ & points with $g\neq0$\\
\hline
$(0,0,0)$ & 1 & 0, 0, 0 & 0\\
$(\pi/2,0,0)$ & 6 & 1, 1, 2 & 2\\
$(\pi/2,\pi/2,0)$ & 12 & 1, 2, 3 & 8\\
$(\pi/2,\pi/2,\pi/2)$ & 4 & 1, 1, 4 & 0\\
$(\pi,0,0)$ & 3 & 2, 2, 4 & 0\\
$(\pi/2,\pi,0)$ & 6 & 2, 3, 3 & 2
\end{tabular}
\end{center}

In the classes $(\pi/2,\pi/2,\pi/2)$ and $(\pi,0,0)$, and at the origin, all of $\partial M/\partial\theta_x$ vanishes. In the other classes the points without slope have $\sin\theta_x=0$. There $\partial M/\partial\theta_x$ couples the $x$ polarisation to a polarisation with another $\lambda$, so it contributes to $J_O$ and not to $J_D$.

The slopes at the remaining points are as follows.
\begin{itemize}
\item At the 2 points $(\pm\pi/2,0,0)$: $|g|=1,1,2$ for $\lambda=1,1,2$.
\item At the 8 points of the type $(\pi/2,\pi/2,0)$ with $\theta_x\neq0$: $|g|=\frac12,1,\frac12$ for $\lambda=1,2,3$.
\item At the 2 points $(\pm\pi/2,\pi,0)$: $g=0$ for $\lambda=2$, and $g=+1$ and $-1$ for the degenerate pair $\lambda=3$.
\end{itemize}
The last line is the case announced in comment 5. Polarisations along $y$ and $z$ give $g=\mp1$ or $\pm1$. Equal mixtures of the two would give zero diagonal slope, with the missing part hidden in a coupling of equal frequencies that does not oscillate.

Adding $g^2/\lambda$ at each eigenvalue:
\begin{equation}
\lambda=1:\ 4+2=6,\qquad
\lambda=2:\ 4+4=8,\qquad
\lambda=3:\ \tfrac23+\tfrac43=2 .
\label{weights}
\end{equation}
Let $c_\lambda$ be the heat capacity \eqref{cap} at the frequency belonging to $\lambda$. Equations \eqref{claim}, \eqref{vg} and \eqref{weights} give
\begin{equation}
\frac{\kappa_D(t)}{t}=\frac{1}{8a^3}\,\frac{a^2k}{8m}\,(6c_1+8c_2+2c_3)
=\frac{k}{4am}\,\bar c,\qquad \bar c=\frac{3c_1+4c_2+c_3}{8}.
\end{equation}

\paragraph{12. Fixing the spring constant.}
For a longitudinal wave along $x$, $\lambda=4\sin^2(\theta_x/2)$. At long wavelength $\omega^2=ka^2q^2/2m$. Elasticity theory gives $\rho\omega^2=C_{11}q^2$ with density $\rho=4m/a^3$, so
\begin{equation}
C_{11}=\frac{2k}{a},\qquad
\frac{\kappa_D(t)}{t}=\frac{C_{11}}{8m}\,\bar c .
\label{final}
\end{equation}
The transverse wave has half the value of $\lambda$, so the model has $C_{44}=C_{11}/2$. The compiled room-temperature values for aluminium listed by Blaschke are $C_{11}=106.75$ GPa and $C_{44}=28.34$ GPa. Fitting $k$ to $C_{11}$ gives a model $C_{44}$ of 53.4 GPa, above the compiled one. The numbers below therefore belong to the spring model.

\paragraph{13. Numbers.}
With $m=26.98$ amu, $T=300$ K and an assumed lattice parameter $a=4$ \AA, the spring constant is $k=21.4$ N/m. The three frequencies that carry the current have these values:

\begin{center}
\begin{tabular}{cccc}
$\lambda$ & $\omega$ (rad/ps) & $\hbar\omega/k_BT$ & $c_\lambda/k_B$\\
\hline
1 & 30.9 & 0.786 & 0.950\\
2 & 43.7 & 1.11 & 0.903\\
3 & 53.5 & 1.36 & 0.859
\end{tabular}
\end{center}

The weighted mean is $\bar c=0.915\,k_B$, and \eqref{final} yields

\begin{center}
\begin{tabular}{cc}
$t$ (ps) & $\kappa_D(t)$ (W\,m$^{-1}$\,K$^{-1}$)\\
\hline
1 & 3.76\\
10 & 37.6\\
100 & 376
\end{tabular}
\end{center}

In the classical limit $\hbar\omega/k_BT\to0$ each $c_\lambda$ tends to $k_B$. The slope becomes $k_BC_{11}/8m$, or 4.11 W\,m$^{-1}$\,K$^{-1}$ per picosecond, and the lattice parameter drops out. The quantum slope is smaller because $\sinh y>y$ for $y>0$. In both cases a tenfold integration time gives a tenfold $\kappa_D$, and the running integral has no plateau.